# Coulomb focusing and the threshold of 1s–2s excitation in hydrogen-like ions: a program that tests the result

```python
"""Coulomb-Born excitation 1s-2s of a one-electron ion by an electron.

Result under test: the collision strength Omega is finite at threshold when
the projectile sees a residual charge z = Z-1 > 0, vanishes as k_final when
z = 0, and Z^2*Omega depends on Z only through zeta = z/Z = 1-1/Z.

Scaled variables: rho = Z*r, kappa = k/Z, Hartree atomic units.
G_l = F_l/sqrt(k), with F_l the regular Coulomb wave of unit amplitude.
Omega = 32 sum_l (2l+1) [integral G_l(final) V G_l(initial) dr]^2,
sigma = pi*Omega/(2*k_initial^2).  Exchange, channel coupling and
relativity are left out.  Exchange scales with Z as the direct term does, so it
does not fade at large Z: it would lower the infinite-Z threshold limit of
Z^2*Omega from 0.867 to 0.723.  At Z = 26, (Z*alpha)^2 is already 0.036.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.special import jv, jvp
from scipy.constants import physical_constants

PI = np.pi


def grid(upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * upper * (x + 1), 0.5 * upper * w


RHO, WEIGHT = grid(28.0, 100)


def potential(rho):
    """Scaled 1s-2s transition potential."""
    return 2 * np.sqrt(2) / 27 * (2 + 3 * rho) * np.exp(-1.5 * rho)


def focus_norm(k, charge):
    """Square of the slope of G_0 at the origin."""
    if charge == 0:
        return k
    if k == 0:
        return 2 * PI * charge
    return 2 * PI * charge / (-np.expm1(-2 * PI * charge / k))


def coulomb_wave(l, k, charge, r):
    """G_l from its power series; valid also at k = 0."""
    norm2 = focus_norm(k, charge)
    for j in range(1, l + 1):
        norm2 *= (j * j * k * k + charge**2) / (j * (2 * j + 1))**2
    before, term = np.zeros_like(r), np.ones_like(r)
    total = term.copy()
    for n in range(1, 221):
        new = -(2 * charge * r * term + (k * r)**2 * before)
        new = new / (n * (n + 2 * l + 1))
        before, term = term, new
        total += term
    return np.sqrt(norm2) * r**(l + 1) * total


def partial_strengths(kf, charge_in, charge_out, lmax=12):
    ki = np.sqrt(0.75 + kf**2)
    parts = []
    for l in range(lmax + 1):
        product = (coulomb_wave(l, kf, charge_out, RHO)
                   * coulomb_wave(l, ki, charge_in, RHO))
        integral = np.sum(WEIGHT * potential(RHO) * product)
        parts.append(32 * (2 * l + 1) * integral**2)
    return np.array(parts)


def strength(kf, charge_in, charge_out=None):
    """Z^2*Omega for scaled charges seen before and after the collision."""
    if charge_out is None:
        charge_out = charge_in
    return partial_strengths(kf, charge_in, charge_out).sum()


def orbital_product(r, Z):
    """Product of the radial functions P_1s and P_2s."""
    p1 = 2 * Z**1.5 * r * np.exp(-Z * r)
    p2 = Z**1.5 / np.sqrt(2) * r * (1 - Z * r / 2) * np.exp(-Z * r / 2)
    return p1 * p2


def potential_from_orbitals(r, Z):
    inner = quad(orbital_product, 0, r, args=(Z,), epsabs=1e-13)[0]
    outer = quad(lambda s: orbital_product(s, Z) / s, r, r + 40 / Z,
                 epsabs=1e-13)[0]
    return inner / r + outer


# Transition potential against the electrostatic definition
for r in (0.2, 1.0, 3.0, 7.0):
    assert abs(potential_from_orbitals(r, 1.0) - potential(r)) < 1e-9


def outward(k, charge, radius):
    """Integrate the s-wave equation outward from unit slope at the origin."""
    r0 = 1e-6
    solution = solve_ivp(
        lambda r, y: [y[1], -(k * k + 2 * charge / r) * y[0]],
        (r0, radius), [r0, 1 - 2 * charge * r0],
        method="DOP853", rtol=1e-9, atol=1e-12)
    return solution.y[:, -1]


# Focusing factor from the far amplitude of the integrated equation
ode_norm = {}
for k in (0.3, 2.0):
    radius = 600.0
    u, du = outward(k, 1.0, radius)
    p = np.sqrt(k * k + 2 / radius)
    ode_norm[k] = 1 / (p * u * u + du * du / p)
    # The local-amplitude formula is accurate to about 1e-4 at this radius
    assert abs(ode_norm[k] / focus_norm(k, 1.0) - 1) < 1e-3


def cut_norm(k, radius=20.0):
    """Same factor when the Coulomb attraction is cut off at a radius."""
    u, du = outward(k, 1.0, radius)
    return 1 / (k * u * u + du * du / k)


cut_values = {k: cut_norm(k) for k in (0.002, 0.001)}
assert abs(cut_values[0.002] / cut_values[0.001] - 2) < 0.01

# Threshold waves are Bessel functions
sample = np.array([0.1, 1.0, 4.0, 9.0])
for l in range(4):
    for charge in (0.5, 1.0):
        bessel = np.sqrt(PI * sample) * jv(2 * l + 1,
                                           np.sqrt(8 * charge * sample))
        assert np.allclose(coulomb_wave(l, 0.0, charge, sample), bessel,
                           rtol=1e-8, atol=1e-10)

# Far from the ion the threshold wave has amplitude p^(-1/2)
far = 1.0e4
arg = np.sqrt(8 * far)
g = np.sqrt(PI * far) * jv(1, arg)
dg = g / (2 * far) + np.sqrt(PI * far) * jvp(1, arg) * arg / (2 * far)
p = np.sqrt(2 / far)
assert abs(p * g * g + dg * dg / p - 1) < 0.01


def form_factor(q):
    return np.sum(WEIGHT * orbital_product(RHO, 1.0)
                  * np.sin(q * RHO) / (q * RHO))


# Neutral case: partial waves against the momentum-transfer integral
kf_test = 0.5
ki_test = np.sqrt(0.75 + kf_test**2)
born_integral = 16 * quad(lambda q: form_factor(q)**2 / q**3,
                          ki_test - kf_test, ki_test + kf_test)[0]
born_partial = strength(kf_test, 0.0)
assert abs(born_partial / born_integral - 1) < 1e-7

# Neutral threshold law and its slope from the form factor
ki0 = np.sqrt(0.75)
neutral_slope = 32 * form_factor(ki0)**2 / ki0**3
assert abs(strength(0.001, 0.0) / 0.001 / neutral_slope - 1) < 1e-4

# Weak charge: the factor kappa_final is replaced by 2*pi*zeta
weak = 1e-4
weak_ratio = strength(0.0, weak) / (2 * PI * weak * neutral_slope)
assert abs(weak_ratio - 1) < 3e-3  # corrections are of order zeta


def overlap_formula(zeta):
    """Threshold s-wave overlap: free outgoing, Coulomb incoming wave."""
    return (2 * np.sqrt(2) / 27 * 2 / 9 * (1 - zeta) * (9 - 2 * zeta)
            * np.exp(-PI * zeta / (3 * ki0)))


def overlap_quadrature(zeta):
    """Same overlap by quadrature, both waves with unit slope at rho = 0."""
    incoming = coulomb_wave(0, ki0, zeta, RHO)
    incoming = incoming / np.sqrt(focus_norm(ki0, zeta))
    return np.sum(WEIGHT * RHO * potential(RHO) * incoming)


for zeta in (0.0, 0.5, 0.8, 1.0):
    assert abs(overlap_quadrature(zeta) - overlap_formula(zeta)) < 1e-10

# Only focusing of the outgoing wave makes the threshold finite.
# At zeta = 1 the s-wave overlap is zero and the p wave gives the cubic law.
small_k = (0.002, 0.001)
incoming_only, outgoing_only = {}, {}
for zeta, ratio, tolerance in ((0.5, 2, 1e-3), (1.0, 8, 0.01)):
    a = [strength(k, zeta, 0.0) for k in small_k]
    b = [strength(k, 0.0, zeta) for k in small_k]
    assert abs(a[0] / a[1] - ratio) < tolerance
    assert abs(b[0] / b[1] - 1) < 1e-3
    assert b[1] > 0.01
    incoming_only[zeta], outgoing_only[zeta] = a, b


def direct_strength(Z, kf, lmax=7):
    """Unscaled Omega with library Coulomb functions and orbital potential."""
    ki = np.sqrt(kf**2 + 0.75 * Z**2)
    r, w = grid(28.0 / Z, 50)
    v = np.array([potential_from_orbitals(x, Z) for x in r])
    total = 0.0
    for l in range(lmax + 1):
        ff = np.array([float(mp.re(mp.coulombf(l, -(Z - 1) / kf, kf * x)))
                       for x in r])
        fi = np.array([float(mp.re(mp.coulombf(l, -(Z - 1) / ki, ki * x)))
                       for x in r])
        total += (2 * l + 1) * np.sum(w * ff * v * fi)**2
    return 32 * total / (ki * kf)


direct = direct_strength(3.0, 0.6)
scaled = strength(0.2, 2 / 3)
assert abs(9 * direct / scaled - 1) < 1e-6

# Linear dependence on excess energy close to the charged threshold
limit = strength(0.0, 1.0)
rise = [strength(k, 1.0) - limit for k in (0.02, 0.01)]
assert abs(rise[0] / rise[1] - 4) < 0.1

# The approach to the infinite-Z limit is of order 1/Z
tail = [Z * (limit - strength(0.0, 1 - 1 / Z)) for Z in (1000, 2000)]
assert abs(tail[0] - tail[1]) < 0.005

print("Scaled units: kappa=k/Z; W=Z^2*Omega (dimensionless)")
print(f"Initial kappa at threshold: {ki0:.6f}")
print("Focusing at zeta=1: kappa_f, density factor, product, W, W neutral")
for k in (0.5, 0.2, 0.1, 0.05, 0.01):
    n2 = focus_norm(k, 1.0)
    print(f"  {k:.2f} {n2/k:10.4f} {n2:9.6f} "
          f"{strength(k, 1.0):.6f} {strength(k, 0.0):.6f}")
print(f"2*pi: {2*PI:.6f}")
for k in (0.3, 2.0):
    print(f"Slope^2 at k={k}: integrated {ode_norm[k]:.5f}, "
          f"formula {focus_norm(k, 1.0):.5f}")
print("Coulomb cut at r=20 a0, charge 1: k (1/a0), slope^2 (1/a0)")
for k, value in cut_values.items():
    print(f"  {k:.3f} {value:.6f}")
print(f"Neutral W/kappa_f at threshold: {neutral_slope:.6f}")
print(f"Neutral W at kappa_f=0.5: partial waves {born_partial:.8f}, "
      f"momentum integral {born_integral:.8f}")
print(f"Weak-charge ratio at zeta=0.0001: {weak_ratio:.6f}")
print("One wave focused: zeta, kappa_f, W incoming only, W outgoing only")
for zeta in incoming_only:
    for k, a, b in zip(small_k, incoming_only[zeta], outgoing_only[zeta]):
        print(f"  {zeta:.1f} {k:.3f} {a:.5e} {b:.6f}")
print(f"s-wave overlap, incoming only (scaled): "
      f"zeta=0.5 {overlap_quadrature(0.5):.6f}, "
      f"zeta=1 {abs(overlap_quadrature(1.0)):.1e}")
print(f"Z=3, k_f=0.6/a0: direct Omega {direct:.8f}, "
      f"9*Omega {9*direct:.8f}, scaled W {scaled:.8f}")
print("Threshold: Z, zeta, W, Omega, sigma (a0^2)")
for Z in (2, 3, 6, 10, 26):
    W = strength(0.0, 1 - 1 / Z)
    omega = W / Z**2
    sigma = PI * omega / (2 * 0.75 * Z**2)
    print(f"  {Z:2d} {1-1/Z:.5f} {W:.6f} {omega:.6e} {sigma:.6e}")
    if Z == 2:
        sigma_he = sigma
print(f"Infinite-Z limit of W: {limit:.6f}")
print(f"Z*(limit-W) at Z=2000: {tail[1]:.5f}")
print("Partial-wave share of threshold W (%): l, Z=2, infinite Z")
share2 = partial_strengths(0.0, 0.5, 0.5)
share1 = partial_strengths(0.0, 1.0, 1.0)
for l in range(5):
    print(f"  {l} {100*share2[l]/share2.sum():.4f} "
          f"{100*share1[l]/share1.sum():.4f}")
print("Energy/threshold: W neutral form, W Z=2, W infinite Z")
for X in (1.0, 1.1, 1.5, 2.0, 3.0):
    k = np.sqrt(0.75 * (X - 1))
    print(f"  {X:.1f} {strength(k, 0.0):.6f} "
          f"{strength(k, 0.5):.6f} {strength(k, 1.0):.6f}")
print(f"(W-limit)/kappa_f^2 near threshold, infinite Z: "
      f"{rise[1]/0.01**2:.4f}")
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_cm = 100 * physical_constants["Bohr radius"][0]
print(f"He+ threshold energy: {3*4/8:.4f} hartree = "
      f"{3*4/8*hartree_ev:.4f} eV")
print(f"He+ threshold sigma: {sigma_he:.6f} a0^2 = "
      f"{sigma_he*bohr_cm**2:.5e} cm^2")
print("PASS")
```

Output:

```
Scaled units: kappa=k/Z; W=Z^2*Omega (dimensionless)
Initial kappa at threshold: 0.866025
Focusing at zeta=1: kappa_f, density factor, product, W, W neutral
  0.50    12.5664  6.283207 0.885240 0.496542
  0.20    31.4159  6.283185 0.870943 0.234101
  0.10    62.8319  6.283185 0.868309 0.120449
  0.05   125.6637  6.283185 0.867623 0.060672
  0.01   628.3185  6.283185 0.867401 0.012164
2*pi: 6.283185
Slope^2 at k=0.3: integrated 6.28302, formula 6.28319
Slope^2 at k=2.0: integrated 6.56697, formula 6.56697
Coulomb cut at r=20 a0, charge 1: k (1/a0), slope^2 (1/a0)
  0.002 0.069436
  0.001 0.034723
Neutral W/kappa_f at threshold: 1.216475
Neutral W at kappa_f=0.5: partial waves 0.49654155, momentum integral 0.49654155
Weak-charge ratio at zeta=0.0001: 0.999588
One wave focused: zeta, kappa_f, W incoming only, W outgoing only
  0.5 0.002 5.34493e-04 0.981969
  0.5 0.001 2.67245e-04 0.981969
  1.0 0.002 2.90043e-09 0.641082
  1.0 0.001 3.62554e-10 0.641081
s-wave overlap, incoming only (scaled): zeta=0.5 0.050869, zeta=1 3.1e-16
Z=3, k_f=0.6/a0: direct Omega 0.08760328, 9*Omega 0.78842956, scaled W 0.78842956
Threshold: Z, zeta, W, Omega, sigma (a0^2)
   2 0.50000 0.754178 1.885446e-01 9.872173e-02
   3 0.66667 0.779219 8.657990e-02 2.014806e-02
   6 0.83333 0.822238 2.283995e-02 1.328774e-03
  10 0.90000 0.840698 8.406980e-03 1.760754e-04
  26 0.96154 0.857347 1.268265e-03 3.929362e-06
Infinite-Z limit of W: 0.867392
Z*(limit-W) at Z=2000: 0.25687
Partial-wave share of threshold W (%): l, Z=2, infinite Z
  0 65.1166 26.2090
  1 33.8707 63.7006
  2 1.0050 9.7367
  3 0.0077 0.3486
  4 0.0000 0.0050
Energy/threshold: W neutral form, W Z=2, W infinite Z
  1.0 0.000000 0.754178 0.867392
  1.1 0.310627 0.771007 0.873804
  1.5 0.563274 0.808737 0.891119
  2.0 0.668319 0.831719 0.901717
  3.0 0.751781 0.853197 0.908700
(W-limit)/kappa_f^2 near threshold, infinite Z: 0.0928
He+ threshold energy: 1.5000 hartree = 40.8171 eV
He+ threshold sigma: 0.098722 a0^2 = 2.76449e-18 cm^2
PASS
```
